# Which d Orbital Is Occupied in Trigonal-Bipyramidal MoCl5?: a numerical check

```python
"""
Result under test: for a d1 ion in a regular trigonal bipyramid of equal ligands,
the angular overlap model puts the electron in e'' (xz, yz) exactly when
9 e_sigma > 16 e_pi, for e_sigma > 0.
e_sigma, e_pi: rise of a metal d orbital of sigma or pi type caused by one ligand.
z is the threefold axis; energies are in eV from the uncoupled d level.
Angular amplitudes are found by quadrature of d functions rotated to each bond.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

# Product quadrature on the sphere, exact for products of two d functions
nodes, node_weights = np.polynomial.legendre.leggauss(8)
azimuths = 2*np.pi*np.arange(16)/16
cos_t, phi = np.meshgrid(nodes, azimuths, indexing="ij")
sin_t = np.sqrt(1 - cos_t**2)
points = np.array([(sin_t*np.cos(phi)).ravel(),
                   (sin_t*np.sin(phi)).ravel(), cos_t.ravel()])
weights = np.repeat(node_weights, 16)*2*np.pi/16


def d_functions(r):
    """Real d functions in the order z2, xz, yz, x2-y2, xy."""
    x, y, z = r
    c = np.sqrt(15/(4*np.pi))
    return np.array([np.sqrt(5/(16*np.pi))*(3*z*z - 1),
                     c*x*z, c*y*z, c*(x*x - y*y)/2, c*x*y])


d_fixed = d_functions(points)
assert np.allclose((d_fixed*weights) @ d_fixed.T, np.eye(5), atol=1e-12)


def bond_frame(direction):
    """Rotation whose columns are two perpendicular axes and the bond axis."""
    n = np.array(direction, float)
    n /= np.linalg.norm(n)
    helper = np.array([0., 0., 1.]) if abs(n[2]) < 0.9 else np.array([0., 1., 0.])
    t1 = np.cross(helper, n)
    t1 /= np.linalg.norm(t1)
    return np.column_stack([t1, np.cross(n, t1), n])


def amplitudes(direction):
    """Overlap of fixed d functions with the bond's sigma, pi, pi functions."""
    rotated = d_functions(bond_frame(direction).T @ points)
    return ((d_fixed*weights) @ rotated.T)[:, :3]


def aom_matrix(directions, sigma, pi):
    sigma = np.broadcast_to(sigma, len(directions))
    pi = np.broadcast_to(pi, len(directions))
    total = np.zeros((5, 5))
    for n, s, p in zip(directions, sigma, pi):
        f = amplitudes(n)
        total += f @ np.diag([s, p, p]) @ f.T
    return total


axial = [(0, 0, 1), (0, 0, -1)]
equatorial = [(np.cos(a), np.sin(a), 0) for a in 2*np.pi*np.arange(3)/3]
bipyramid = axial + equatorial
unit_sigma = aom_matrix(bipyramid, 1, 0)
unit_pi = aom_matrix(bipyramid, 0, 1)


def formula_levels(s, p):
    """Derived energies of a1', e', e''."""
    return 11*s/4, 9*s/8 + 3*p/2, 7*p/2


# Single equatorial ligand at a general azimuth: derived amplitudes
test_phi = 0.37
f = amplitudes((np.cos(test_phi), np.sin(test_phi), 0))
c1, s1, c2, s2 = (np.cos(test_phi), np.sin(test_phi),
                  np.cos(2*test_phi), np.sin(2*test_phi))
sigma_derived = np.array([-0.5, 0, 0, np.sqrt(3)/2*c2, np.sqrt(3)/2*s2])
pi_in = np.array([0, 0, 0, -s2, c2])
pi_out = np.array([0, c1, s1, 0, 0])
assert np.allclose(f[:, 0], sigma_derived, atol=1e-12)
assert np.allclose(f[:, 1:] @ f[:, 1:].T,
                   np.outer(pi_in, pi_in) + np.outer(pi_out, pi_out), atol=1e-12)

# Levels and identity of the ground orbital for random parameters
rng = np.random.default_rng(4)
counts = {"e''": 0, "e'": 0, "a1'": 0}
for _ in range(400):
    s, p = rng.uniform(0.05, 2), rng.uniform(-0.5, 1.5)
    a1, e1, e2 = formula_levels(s, p)
    values, vectors = np.linalg.eigh(s*unit_sigma + p*unit_pi)
    assert np.allclose(values, np.sort([a1, e1, e1, e2, e2]), atol=1e-11)
    if min(abs(9*s - 16*p), abs(13*s - 12*p)) < 1e-3:
        continue  # too near a degeneracy for a sharp orbital label
    ground = vectors[:, 0]**2
    in_e2 = ground[1] + ground[2] > 0.5
    in_e1 = ground[3] + ground[4] > 0.5
    assert in_e2 == (9*s > 16*p)
    assert in_e1 == (9*s < 16*p and 13*s > 12*p)
    counts["e''" if in_e2 else "e'" if in_e1 else "a1'"] += 1
assert min(counts.values()) > 10


def diagonal_gap(s, upper, lower):
    h = s*unit_sigma + unit_pi
    return h[upper, upper] - h[lower, lower]


ratio_e = brentq(lambda s: diagonal_gap(s, 3, 1), 0.1, 5)
ratio_a = brentq(lambda s: diagonal_gap(s, 0, 3), 0.1, 5)
assert abs(ratio_e - 16/9) < 1e-10 and abs(ratio_a - 12/13) < 1e-10

# Unequal ligands: only equatorial sigma and axial pi enter the e'/e'' gap
for _ in range(30):
    sa, se, pa, pe = rng.uniform(0.1, 2, 4)
    h = aom_matrix(bipyramid, [sa]*2 + [se]*3, [pa]*2 + [pe]*3)
    assert abs(h[3, 3] - h[1, 1] - (9*se - 16*pa)/8) < 1e-11

# Example: rough parameters for monomeric MoCl5
e_sigma, e_pi = 1.2, 0.25
h_example = e_sigma*unit_sigma + e_pi*unit_pi
E_a1, E_e1, E_e2 = h_example[0, 0], h_example[3, 3], h_example[1, 1]
gap = E_e1 - E_e2
per_cm = const.e/(const.h*const.c*100)
octahedron = axial + [(1, 0, 0), (-1, 0, 0), (0, 1, 0), (0, -1, 0)]
oct_values = np.linalg.eigvalsh(aom_matrix(octahedron, e_sigma, e_pi))
oct_split = oct_values[-1] - oct_values[0]
assert abs(oct_split - (3*e_sigma - 4*e_pi)) < 1e-11

# Explicit metal-ligand Hamiltonian; all ligand orbitals lie at -separation
separation = 4.0


def explicit_levels(s, p):
    coupling = np.hstack([amplitudes(n)*np.sqrt(separation*np.array([s, p, p]))
                          for n in bipyramid])
    h = np.zeros((20, 20))
    h[:5, 5:] = coupling
    h[5:, :5] = coupling.T
    h[5:, 5:] = -separation*np.eye(15)
    return np.linalg.eigvalsh(h)[-5:]


aom_sorted = np.linalg.eigvalsh(h_example)
scale = 1e-3  # weak coupling: relative error is about level/separation
assert np.allclose(explicit_levels(scale*e_sigma, scale*e_pi)/scale,
                   aom_sorted, rtol=2e-3)
full = explicit_levels(e_sigma, e_pi)
assert np.allclose(full*(full + separation), separation*aom_sorted, atol=1e-10)
full_gap = full[2] - full[0]

# Spin-orbit coupling, in the basis m = 2, 1, 0, -1, -2 times spin up, down
zeta = 0.10
q = 1/np.sqrt(2)
to_m = np.zeros((5, 5), complex)
to_m[3, 0], to_m[4, 0] = q, 1j*q
to_m[1, 1], to_m[2, 1] = -q, -1j*q
to_m[0, 2] = 1
to_m[1, 3], to_m[2, 3] = q, -1j*q
to_m[3, 4], to_m[4, 4] = q, -1j*q
m_values = np.arange(2, -3, -1)
l_plus = np.diag([np.sqrt(6 - m*(m + 1)) for m in m_values[1:]], 1)
s_plus = np.array([[0., 1.], [0., 0.]])
l_dot_s = (np.kron(np.diag(m_values), np.diag([0.5, -0.5]))
           + 0.5*(np.kron(l_plus, s_plus.T) + np.kron(l_plus.T, s_plus)))
assert np.allclose(np.linalg.eigvalsh(l_dot_s), [-1.5]*4 + [1]*6)
j_z = np.add.outer(m_values, [0.5, -0.5]).ravel()


def spin_orbit_matrix(s, p, z):
    orbital = to_m.conj().T @ (s*unit_sigma + p*unit_pi) @ to_m
    return np.kron(orbital, np.eye(2)) + z*l_dot_s


h_so = spin_orbit_matrix(e_sigma, e_pi, zeta)
assert np.allclose(h_so[j_z[:, None] != j_z[None, :]], 0, atol=1e-12)
so_levels = np.linalg.eigvalsh(h_so)
so_split = so_levels[2] - so_levels[0]
weak = np.linalg.eigvalsh(spin_orbit_matrix(e_sigma, e_pi, 1e-4))
assert abs((weak[2] - weak[0])/1e-4 - 1) < 2e-3


def block(s, jz):
    index = np.where(j_z == jz)[0]
    return np.linalg.eigh(spin_orbit_matrix(s, e_pi, zeta)[np.ix_(index, index)])


half_values, half_vectors = block(e_sigma, 0.5)
assert abs(half_values[0] - so_levels[0]) < 1e-11
half_m = np.repeat(m_values, 2)[j_z == 0.5]
e2_weight = np.sum(abs(half_vectors[np.abs(half_m) == 1, 0])**2)
so_boundary = brentq(lambda s: block(s, 1.5)[0][0] - block(s, 0.5)[0][0],
                     16*e_pi/9, e_sigma)/e_pi

# Thermal population above the four e''-derived spin-orbital states
temperature = 700.0
kT = const.k*temperature/const.e
boltzmann = np.exp(-(so_levels - so_levels[0])/kT)
hot_fraction = boltzmann[4:].sum()/boltzmann.sum()

# Metal 5p and 5s mixing, with the same bond parameters for s, p and d
p_height, s_height = 10.0, 6.0
h_spd = np.diag([0.]*5 + [p_height]*3 + [s_height])
for n in bipyramid:
    frame = bond_frame(n)
    vectors = np.vstack([amplitudes(n), frame[:, [2, 0, 1]], [[1, 0, 0]]])
    vectors = vectors*np.sqrt([e_sigma, e_pi, e_pi])
    h_spd += vectors @ vectors.T
coupling_pd = h_spd[3, 5]
assert abs(coupling_pd - (3*np.sqrt(3)/4*e_sigma - 1.5*e_pi)) < 1e-11
assert np.allclose(h_spd[1:3, 5:], 0, atol=1e-12)  # e'' meets no s or p
spd = np.linalg.eigvalsh(h_spd)
assert np.allclose(spd[:2], E_e2, atol=1e-10)
assert abs(spd[2] - spd[3]) < 1e-10

# Longer axial bonds: both axial parameters reduced by a rough factor
axial_factor = 0.8
h_long = aom_matrix(bipyramid, [axial_factor*e_sigma]*2 + [e_sigma]*3,
                    [axial_factor*e_pi]*2 + [e_pi]*3)
long_gap = h_long[3, 3] - h_long[1, 1]


# Bend from trigonal bipyramid (t = 0) to square pyramid (t = 1), pivot on +x
def bent_levels(t):
    eq = np.radians(120 + 32*t)/2
    ax = np.radians(180 - 28*t)/2
    ligands = [(1, 0, 0)]
    for sign in (1, -1):
        ligands.append((-np.cos(eq), sign*np.sin(eq), 0))
        ligands.append((-np.cos(ax), 0, sign*np.sin(ax)))
    return np.linalg.eigvalsh(aom_matrix(ligands, e_sigma, e_pi))


assert np.allclose(bent_levels(0), aom_sorted, atol=1e-11)
small, double = [np.diff(bent_levels(t))[0] for t in (0.001, 0.002)]
assert small > 1e-6 and abs(double/small - 2) < 0.02  # linear splitting
square = bent_levels(1)
assert min(np.diff(square)) < 1e-10  # degenerate pair of a fourfold axis

print("Levels per unit parameter, from quadrature:")
for name, i in (("a1'", 0), ("e'", 3), ("e''", 1)):
    print(f"  {name}: {unit_sigma[i, i]:.4f} e_sigma + {abs(unit_pi[i, i]):.4f} e_pi")
print(f"e'/e'' crossing at e_sigma/e_pi = {ratio_e:.4f}")
print(f"a1'/e' crossing at e_sigma/e_pi = {ratio_a:.4f}")
print(f"Random cases with ground e'', e', a1': {list(counts.values())}")
print(f"Rough MoCl5 inputs: e_sigma = {e_sigma:.2f} eV, e_pi = {e_pi:.2f} eV")
print(f"e_sigma/e_pi = {e_sigma/e_pi:.2f}")
print(f"9 e_sigma = {9*e_sigma:.2f} eV; 16 e_pi = {16*e_pi:.2f} eV")
print(f"E(e'') = {E_e2:.3f} eV; E(e') = {E_e1:.3f} eV; E(a1') = {E_a1:.3f} eV")
print(f"Gap e' - e'' = {gap:.3f} eV = {gap*per_cm:.0f} cm^-1")
print(f"Gap a1' - e'' = {E_a1 - E_e2:.3f} eV")
print(f"Octahedral splitting, same parameters = {oct_split:.3f} eV")
print(f"Rough metal-ligand separation = {separation:.1f} eV")
print(f"  e' - e'' gap beyond second order = {full_gap:.3f} eV")
print(f"Rough spin-orbit constant = {zeta:.2f} eV")
print(f"  splitting of e'' = {so_split:.4f} eV")
print(f"  e'' weight in ground state = {e2_weight:.4f}")
print(f"  ground j_z changes 1/2 to 3/2 at e_sigma/e_pi = {so_boundary:.3f}")
print(f"Rough deposition temperature = {temperature:.0f} K; kT = {kT:.4f} eV")
print(f"  population above e'' = {hot_fraction:.2e}")
print(f"Rough 5p and 5s heights = {p_height:.1f} and {s_height:.1f} eV")
print(f"  p-d coupling in e' = {coupling_pd:.3f} eV")
print(f"  e' lowered by {E_e1 - spd[2]:.3f} eV; gap left = {spd[2] - spd[0]:.3f} eV")
print(f"  a1' lowered by {E_a1 - spd[4]:.3f} eV")
print(f"Axial parameters times {axial_factor:.1f}: gap = {long_gap:.3f} eV")
print("Lowest three d levels on bending (t = 1 is square pyramid), eV:")
for t in (-0.25, 0.0, 0.25, 1.0):
    v = bent_levels(t)
    print(f"  t = {t:5.2f}: {v[0]:.3f}, {v[1]:.3f}, {v[2]:.3f}; "
          f"lowest splitting {v[1] - v[0]:.3f}")
print("OK")
```

Running it gives:

```
Levels per unit parameter, from quadrature:
  a1': 2.7500 e_sigma + 0.0000 e_pi
  e': 1.1250 e_sigma + 1.5000 e_pi
  e'': 0.0000 e_sigma + 3.5000 e_pi
e'/e'' crossing at e_sigma/e_pi = 1.7778
a1'/e' crossing at e_sigma/e_pi = 0.9231
Random cases with ground e'', e', a1': [220, 76, 104]
Rough MoCl5 inputs: e_sigma = 1.20 eV, e_pi = 0.25 eV
e_sigma/e_pi = 4.80
9 e_sigma = 10.80 eV; 16 e_pi = 4.00 eV
E(e'') = 0.875 eV; E(e') = 1.725 eV; E(a1') = 3.300 eV
Gap e' - e'' = 0.850 eV = 6856 cm^-1
Gap a1' - e'' = 2.425 eV
Octahedral splitting, same parameters = 2.600 eV
Rough metal-ligand separation = 4.0 eV
  e' - e'' gap beyond second order = 0.563 eV
Rough spin-orbit constant = 0.10 eV
  splitting of e'' = 0.0920 eV
  e'' weight in ground state = 0.9976
  ground j_z changes 1/2 to 3/2 at e_sigma/e_pi = 2.170
Rough deposition temperature = 700 K; kT = 0.0603 eV
  population above e'' = 1.07e-06
Rough 5p and 5s heights = 10.0 and 6.0 eV
  p-d coupling in e' = 1.184 eV
  e' lowered by 0.127 eV; gap left = 0.723 eV
  a1' lowered by 0.041 eV
Axial parameters times 0.8: gap = 0.950 eV
Lowest three d levels on bending (t = 1 is square pyramid), eV:
  t = -0.25: 0.842, 0.926, 1.575; lowest splitting 0.084
  t =  0.00: 0.875, 0.875, 1.725; lowest splitting 0.000
  t =  0.25: 0.865, 0.902, 1.559; lowest splitting 0.037
  t =  1.00: 0.941, 1.066, 1.066; lowest splitting 0.124
OK
```
